Dear colleague,

Your aluminium tunnel junction can carry excess noise with no voltage across it and no mean current through it. If both electrodes are kept in the normal state, it is enough that they have different temperatures. Below I derive this delta-T noise twice, first by counting charges and then from a Hamiltonian, and put in numbers for one electrode heated to 100 mK.

## Conventions and result

Electrode 1 has temperature $T_1$ and electrode 2 has $T_2\le T_1$. I write $T_m=(T_1+T_2)/2$ and $\delta T=T_1-T_2$. Energies $\varepsilon$ are measured from the common chemical potential, and

$$f_j(\varepsilon)=\frac{1}{e^{\varepsilon/kT_j}+1}.$$

The noise is the one-sided spectral density at zero frequency,

$$S=2\int_{-\infty}^{\infty}dt\,\langle\delta I(t)\,\delta I(0)\rangle .$$

Channels are spin-resolved: an orbital mode with two spin directions counts as two channels. Channel $n$ has transmission probability $\tau_n$, so that

$$G=\frac{e^2}{h}\sum_n\tau_n,\qquad F=\frac{\sum_n\tau_n(1-\tau_n)}{\sum_n\tau_n}.$$

Both derivations share these premises:

- Both electrodes are in the normal state, and each holds a Fermi distribution at its own temperature.
- The current that heats electrode 1 produces no voltage across the junction at any instant.
- The $\tau_n$ do not depend on energy wherever $f_1$ or $f_2$ differs from 0 and 1.
- Electrons do not interact while they cross.

The claim has two parts. For $\delta T\ll T_m$,

$$S=4kT_mG+\frac{2e^2}{h}\sum_n\tau_n(1-\tau_n)\,\frac{\pi^2-6}{18}\,\frac{k\,\delta T^2}{T_m}.\tag{1}$$

For a tunnel junction, where every $\tau_n\ll1$, with $T_2\to0$,

$$S=4\ln2\;G\,kT_1 .\tag{2}$$

## First derivation: counting charges

**Slots.** Take one channel and a narrow energy window $\Delta E$. During a time $t_0$, the incoming electrons of velocity $v$ that reach the barrier come from a length $L=vt_0$. Wave numbers on this length are spaced by $2\pi/L$, and $\Delta E=\hbar v\,\Delta k$. The number of orthogonal incoming wave packets per side is therefore

$$\frac{L\,\Delta k}{2\pi}=\frac{t_0\,\Delta E}{h}.$$

For $\Delta E\ll kT_j$ the occupation is constant across the window. The thermal state then gives each packet from side $j$ the occupation $f_j$, with no correlation between packets. Each pair of packets, one from either side, is an independent trial.

**One trial.** Let $q$ be the net number of electrons carried from 1 to 2.

- If packet 1 is filled and packet 2 is empty, $q=1$ with probability $\tau$ and $q=0$ otherwise.
- If packet 2 is filled and packet 1 is empty, $q=-1$ with probability $\tau$ and $q=0$ otherwise.
- If both are empty, $q=0$.
- If both are filled, the Pauli principle fills both outgoing packets, one on each side, and $q=0$.

Hence $q=\pm1$ occurs with the probabilities

$$p_+=\tau f_1(1-f_2),\qquad p_-=\tau f_2(1-f_1).$$

Since $q^2=1$ in both of these cases, the variance is

$$\mathrm{Var}\,q=p_++p_--(p_+-p_-)^2 .$$

Here $p_+-p_-=\tau(f_1-f_2)$. I also use the identity

$$f_1(1-f_2)+f_2(1-f_1)=f_1(1-f_1)+f_2(1-f_2)+(f_1-f_2)^2 .$$

Together they give

$$\mathrm{Var}\,q=\tau\big[f_1(1-f_1)+f_2(1-f_2)\big]+\tau(1-\tau)(f_1-f_2)^2 .$$

**From variance to noise.** For long $t_0$ the transferred charge $Q$ obeys $\mathrm{Var}\,Q=t_0\int dt\,\langle\delta I(t)\delta I(0)\rangle$, so $S=2\,\mathrm{Var}\,Q/t_0$. Independent trials add their variances, and so do independent channels:

$$S=\frac{2e^2}{h}\sum_n\int d\varepsilon\,\Big\{\tau_n\big[f_1(1-f_1)+f_2(1-f_2)\big]+\tau_n(1-\tau_n)(f_1-f_2)^2\Big\}.\tag{3}$$

The mean current is $(e/h)\sum_n\tau_n\int d\varepsilon\,(f_1-f_2)$. It vanishes because $f_j-\tfrac12$ is odd in $\varepsilon$, which makes $f_1-f_2$ odd as well.

**Thermal part.** From $f_j(1-f_j)=-kT_j\,df_j/d\varepsilon$ it follows that $\int d\varepsilon\,f_j(1-f_j)=kT_j$. The first bracket in (3) integrates to $k(T_1+T_2)=2kT_m$ and contributes $4kT_mG$, whatever the size of $\delta T$.

**Small temperature difference.** Put $x=\varepsilon/kT_m$ and

$$g(x)=\frac{1}{4\cosh^2(x/2)} .$$

To first order in $\delta T$,

$$f_1-f_2=\delta T\,\frac{\partial f}{\partial T}\bigg|_{T_m}=\frac{\delta T}{T_m}\,x\,g(x).$$

Exchanging the electrodes reverses both $\delta T$ and $f_1-f_2$, so the next term is of order $\delta T^3$. Then

$$\int d\varepsilon\,(f_1-f_2)^2=\frac{k\,\delta T^2}{T_m}\int_{-\infty}^{\infty}dx\,x^2g^2 .$$

Two derivatives give $g''=g-6g^2$, that is, $g^2=(g-g'')/6$. Expanding $g=\sum_{m\ge1}(-1)^{m+1}m\,e^{-mx}$ for $x>0$ gives

$$\int_{-\infty}^{\infty}dx\,x^2g=4\sum_{m\ge1}\frac{(-1)^{m+1}}{m^2}=\frac{\pi^2}{3}.$$

Two integrations by parts give $\int dx\,x^2g''=2\int dx\,g=2$. Therefore

$$\int_{-\infty}^{\infty}dx\,x^2g^2=\frac16\left(\frac{\pi^2}{3}-2\right)=\frac{\pi^2-6}{18},$$

whose value is 0.2150. Inserted into (3), this yields (1).

**Cold second electrode.** For $\tau_n\ll1$ the variance reduces to $p_++p_-$. At $T_2\to0$, electrode 2 is empty for $\varepsilon>0$ and full for $\varepsilon<0$. Electrons from 1 enter it above the chemical potential, and electrons from 2 fill holes in 1 below it. The two energy ranges contribute equally:

$$S=2G\cdot2\int_0^\infty\frac{d\varepsilon}{e^{\varepsilon/kT_1}+1}=2G\cdot2kT_1\ln2,$$

which is (2).

## Second derivation: Green functions and the time domain

**Model.** Now I start from a Hamiltonian, with no scattering probabilities put in. For each channel, a contact orbital $a_1$ of electrode 1 is linked to a contact orbital $a_2$ of electrode 2:

$$H=H_1+H_2+w\,(a_1^\dagger a_2+a_2^\dagger a_1),$$

with real $w$ and with $H_1$, $H_2$ quadratic. The local densities of states $\rho_1,\rho_2$ are constant over the thermal energy range. There the retarded functions of the unlinked electrodes are $g_j=-i\pi\rho_j$.

The particle current into electrode 2 is $dN_2/dt=(i/\hbar)[H,N_2]$. With $e$ as the charge per particle, this gives

$$I=\frac{e}{\hbar}\sum_{ij}a_i^\dagger J_{ij}a_j,\qquad J=iw\begin{pmatrix}0&1\\-1&0\end{pmatrix}.$$

**Solving to all orders in $w$.** The Heisenberg equations are linear. In the steady state they read $a_1=a_1^{0}+g_1w\,a_2$ and $a_2=a_2^{0}+g_2w\,a_1$ at each energy, where $a_j^0$ evolves without the link. Hence $a=Ma^0$ with

$$M=\begin{pmatrix}1&i\pi\rho_1w\\ i\pi\rho_2w&1\end{pmatrix}^{-1}.$$

Define the spectral matrices $N$ and $P$ of filled and empty states by

$$\langle a_i^\dagger(t)a_l(0)\rangle=\int d\varepsilon\,N_{li}\,e^{i\varepsilon t/\hbar},\qquad\langle a_j(t)a_k^\dagger(0)\rangle=\int d\varepsilon\,P_{jk}\,e^{-i\varepsilon t/\hbar}.$$

Then $N=MN^0M^\dagger$ and $P=MP^0M^\dagger$, where $N^0=\mathrm{diag}(\rho_jf_j)$ and $P^0=\mathrm{diag}(\rho_j(1-f_j))$.

**Noise.** Wick's theorem applies because $H$ is quadratic and the electrodes start in thermal states. The time integral gives $2\pi\hbar\,\delta(\varepsilon-\varepsilon')$, and

$$S=\frac{2e^2}{h}\int d\varepsilon\;4\pi^2\,\mathrm{Tr}\,[JPJN].$$

With $K=M^\dagger JM$ the trace becomes $\mathrm{Tr}[KP^0KN^0]$. Setting $z=\pi^2w^2\rho_1\rho_2$, matrix multiplication gives

$$K=\frac{w}{(1+z)^2}\begin{pmatrix}2\pi\rho_2w&i(1-z)\\-i(1-z)&-2\pi\rho_1w\end{pmatrix}.$$

The mean current is

$$\langle I\rangle=\frac{e}{\hbar}\int d\varepsilon\,\mathrm{Tr}[JN]=\frac eh\int d\varepsilon\,\tau\,(f_1-f_2),\qquad\tau=\frac{4z}{(1+z)^2}.$$

This identifies $\tau$ as the transmission. Since $1-\tau=(1-z)^2/(1+z)^2$, the trace is

$$4\pi^2\,\mathrm{Tr}[JPJN]=\tau^2\big[f_1(1-f_1)+f_2(1-f_2)\big]+\tau(1-\tau)\big[f_1(1-f_2)+f_2(1-f_1)\big].$$

The diagonal elements of $K$ produce the $\tau^2$ term, and the off-diagonal elements produce the other. Rewriting the second bracket with $(f_1-f_2)^2$ and summing over channels reproduces the integrand of (3).

**Integrals in the time domain.** The remaining integrals can be done without expanding in energy. Let $s$ be conjugate to $\varepsilon$. The function $-df_j/d\varepsilon$ is periodic under $\varepsilon\to\varepsilon+2\pi ikT_j$. Between the real axis and its shifted copy it has one double pole, $-kT_j/(\varepsilon-i\pi kT_j)^2$, with no simple-pole part. Closing the contour around this strip gives

$$\int d\varepsilon\left(-\frac{df_j}{d\varepsilon}\right)e^{i\varepsilon s}=\frac{2\pi kT_js\,e^{-\pi kT_js}}{1-e^{-2\pi kT_js}}=\frac{\pi kT_js}{\sinh(\pi kT_js)} .$$

At $s\to0$ this equals 1, so $\int d\varepsilon\,f_j(1-f_j)=kT_j$ and the thermal part is again $4kT_mG$. An integration by parts turns the transform of $df_j/d\varepsilon$ into that of $f_1-f_2$, and Parseval's theorem gives

$$A\equiv\int d\varepsilon\,(f_1-f_2)^2=\pi\int_0^\infty ds\left[\frac{kT_1}{\sinh(\pi kT_1s)}-\frac{kT_2}{\sinh(\pi kT_2s)}\right]^2.\tag{4}$$

**Small temperature difference.** With $y=\pi kT_ms$, the first-order expansion of (4) is

$$A=\frac{k\,\delta T^2}{T_m}\int_0^\infty dy\left(\frac{y\coth y-1}{\sinh y}\right)^2.$$

Differentiation verifies that the integrand equals $dB/dy+\tfrac23\,y(\coth y-1)$, where

$$B=\frac{2y}{3\sinh^2y}-\frac{y^2(\coth^3y-1)}{3}-\frac{\coth y-1}{3}.$$

At $y\to0$ the $1/y$ terms of $B$ cancel and $B\to\tfrac13$. At $y\to\infty$, $B\to0$. Furthermore,

$$\int_0^\infty dy\,y(\coth y-1)=\int_0^\infty\frac{2y\,dy}{e^{2y}-1}=\frac{\pi^2}{12}.$$

The integral is therefore $-\tfrac13+\tfrac{\pi^2}{18}=(\pi^2-6)/18$, which gives (1) again.

**Cold second electrode.** For $T_2\to0$ the second term in the bracket of (4) becomes $1/(\pi s)$. With $y=\pi kT_1s$,

$$A=kT_1\int_0^\infty dy\left(\frac1{\sinh y}-\frac1y\right)^2,\qquad\frac1{\sinh y}-\frac1y=\sum_{m\ge1}(-1)^m\frac{2y}{y^2+\pi^2m^2}.$$

The product of terms $m$ and $m'$ integrates to $2(-1)^{m+m'}/(m+m')$. Writing $1/(m+m')=\int_0^1du\,u^{m+m'-1}$ turns the double sum into the square of a geometric series. A block of terms beyond $m=M$ contributes to the integral of the square at most $8\int_0^1du\,u^{2M+1}=4/(M+1)$. The series thus converges in mean square, and

$$\frac{A}{kT_1}=2\int_0^1\frac{du}{u}\left(\frac{u}{1+u}\right)^2=2\ln2-1 .$$

For any set of transmissions, a cold second electrode then gives

$$S=2G\,kT_1\big[1+F(2\ln2-1)\big].$$

For $\tau_n\ll1$, $F\to1$ and (2) follows.

## Numbers for your junction

I model the junction with an assumed resistance of 1000 Ω and all $\tau_n\ll1$. Since $1-F=\sum\tau_n^2/\sum\tau_n$ cannot exceed the largest $\tau_n$, I set $F=1$. With the hot electrode at 100 mK and the other at $T_2\to0$, equation (2) gives $S=$ 3.83 × 10⁻²⁷ A²/Hz.

It is convenient to quote a noise temperature $T_N=S/(4kG)$, from which the resistance drops out. Equation (2) becomes $T_N=T_1\ln2$. For a tunnel junction at any two temperatures, (3) gives

$$T_N=\frac{T_1}{2}\int_0^\infty dx\left[1-\tanh\frac x2\,\tanh\frac{xT_1}{2T_2}\right].$$

The table evaluates this for $T_2\to0$ and for two assumed values of $T_2$. Its last column is the quadratic term of (1), $\frac{\pi^2-6}{36}\,\delta T^2/T_m$. All temperatures are in mK.

| $T_2$ | $T_m$ | $T_N$ | $T_N-T_m$ | Quadratic term |
|---|---|---|---|---|
| → 0 | 50.0 | 69.3 | 19.3 | 21.5 |
| 20 | 60.0 | 70.9 | 10.9 | 11.5 |
| 90 | 95.0 | 95.113 | 0.113 | 0.113 |

In the first two rows the quadratic term is too large, so use the integral there. In the third row it differs from the integral by 0.030 percent.

If $T_2$ is small but finite, equation (2) has a simple correction. The smoothing of the step in $f_2$ adds $\pi^2kT_2^2/(12T_1)$ to the energy integral at leading order, so

$$S\simeq4\ln2\;G\,kT_1+\frac{\pi^2}{6}\,\frac{G\,kT_2^2}{T_1}.$$

At $T_2=$ 20 mK this raises the noise by 2.37 percent over (2).

To isolate the delta-T term, compare settings with the same $T_m$. The thermal part is then fixed, and the change in $S$ comes from $(f_1-f_2)^2$.

## What each route assumes

**Counting** needs a scatterer that conserves particles and acts on independent eigenchannels with probabilities $\tau_n$. It needs no Hamiltonian for the barrier. It also requires windows narrow compared with $kT_j$, uncorrelated packets, and an observation time long enough for $\mathrm{Var}\,Q$ to grow linearly. The cold limit is taken after the window width has gone to zero.

**The Green-function route** needs a specific quadratic Hamiltonian: one link per channel, constant densities of states and purely imaginary $g_j$ over the thermal range. It does not assume a weak link, since $\tau=4z/(1+z)^2$ covers all values from 0 to 1. It derives the Pauli blocking and the factor $1-\tau$ from the operator algebra, where the counting route puts in the outcomes of each trial.

**Both routes** use the shared premises listed at the start.  If noise heating leaves electrode 1 with a distribution that is not a Fermi function, insert that distribution for $f_1$ in (3), provided its electrons remain uncorrelated between energies. Equations (1) and (2) then no longer follow from the derivations above, and the condition of zero mean current becomes $\int d\varepsilon\,(f_1-f_2)=0$.